# Activated Scaling and Slow Relaxation in the Random-Field Ising Model: a program that tests the result

```python
"""
Result under test: near the critical point of the 3D random-field Ising model
    ln(tau/tau0) = (B0/kT) (xi/xi0)**psi,   psi = theta, close to 3/2,
because energies on scale L grow as L**theta; at a thermal critical point they
stay of order kT and tau is only a power of xi.
Model: E = -J sum s_i s_j - sum h_i s_i, J = 1, Gaussian h of width sigma.
Sigma_L : stiffness (E+- + E-+ - E++ - E--)/2 with two opposite faces fixed
Delta   : E++ - E--;  p : mean fraction of spins that differ in those states
tau, xi : relaxation time and correlation length;  B : barrier
psi = theta is a scaling assumption that the tests do not establish: they cover
the growth of energies with L and activated rates in a small system, not the
growth of the lowest barriers with L.
"""
import numpy as np
from scipy import constants as const
from scipy.sparse import csr_matrix
from scipy.sparse.csgraph import maximum_flow, breadth_first_order
from scipy.special import expit

rng = np.random.default_rng(12345)
SCALE = 10000            # integer energy units per J, needed by the flow solver


# ---------- exact ground states by minimum cut ----------
def lattice(nx, width):
    """Free along x (between the fixed faces), periodic across."""
    idx = np.arange(nx * width * width).reshape(nx, width, width)
    first = np.concatenate([idx[:-1].ravel(), idx.ravel(), idx.ravel()])
    second = np.concatenate([idx[1:].ravel(), np.roll(idx, -1, 1).ravel(),
                             np.roll(idx, -1, 2).ravel()])
    return idx, first, second


def ground_state(field, first, second, want_spins=False):
    n = len(field)
    source, sink = n, n + 1
    sites = np.arange(n)
    rows = np.concatenate([first, second, np.full(n, source), sites])
    cols = np.concatenate([second, first, sites, np.full(n, sink)])
    caps = np.concatenate([np.full(2 * len(first), 2 * SCALE),
                           np.maximum(2 * field, 0), np.maximum(-2 * field, 0)])
    graph = csr_matrix((caps.astype(np.int32), (rows, cols)),
                       shape=(n + 2, n + 2))
    result = maximum_flow(graph, source, sink)
    energy = int(result.flow_value) - SCALE * len(first) - int(abs(field).sum())
    if not want_spins:
        return energy / SCALE, None
    residual = csr_matrix(graph - result.flow)
    residual.eliminate_zeros()
    reached = breadth_first_order(residual, source, return_predecessors=False)
    spins = -np.ones(n, dtype=int)
    spins[reached[reached < n]] = 1
    return energy / SCALE, spins


def with_walls(field, idx, left, right):
    total = field.copy()
    total[idx[0].ravel()] += SCALE * left
    total[idx[-1].ravel()] += SCALE * right
    return total


def path_peak(field, up, down, first, second, neighbours):
    """Peak of a greedy single-flip path (faces released), above the mean
    energy of its two ends: an upper estimate of the lowest pass above that
    mean, not of the barrier seen from the lower end."""
    n = len(field)
    local = (np.bincount(first, weights=up[second], minlength=n)
             + np.bincount(second, weights=up[first], minlength=n))
    cost = 2 * (field / SCALE + local)
    changing = up != down
    cost[~changing] = np.inf
    energy = peak = 0.0
    for _ in range(int(changing.sum())):
        site = int(np.argmin(cost))
        energy += cost[site]
        peak = max(peak, energy)
        cost[site] = np.inf
        cost[neighbours[site]] -= 4.0
    return peak - energy / 2


def sample_block(size, sigma, samples, with_path=False):
    idx, first, second = lattice(size, size)
    neighbours = [[] for _ in range(idx.size)]
    for a, b in zip(first.tolist(), second.tolist()):
        neighbours[a].append(b)
        neighbours[b].append(a)
    neighbours = [np.array(v) for v in neighbours]
    stiff, delta, differ, peaks = [], [], [], []
    for _ in range(samples):
        h = np.rint(SCALE * sigma * rng.standard_normal(idx.size)).astype(np.int64)
        e_pp, up = ground_state(with_walls(h, idx, 1, 1), first, second, with_path)
        e_mm, down = ground_state(with_walls(h, idx, -1, -1), first, second,
                                  with_path)
        e_pm, _ = ground_state(with_walls(h, idx, 1, -1), first, second)
        e_mp, _ = ground_state(with_walls(h, idx, -1, 1), first, second)
        stiff.append((e_pm + e_mp - e_pp - e_mm) / 2)
        delta.append(e_pp - e_mm)
        if with_path:
            differ.append(np.mean(up != down))
            peaks.append(path_peak(h, up, down, first, second, neighbours))
    return tuple(np.array(v) for v in (stiff, delta, differ, peaks))


# check of the cut against all 2**18 states of a small block
idx, first, second = lattice(2, 3)
h = np.rint(SCALE * 2.27 * rng.standard_normal(18)).astype(np.int64)
h = with_walls(h, idx, 1, -1)
codes = np.arange(2**18)
all_spins = [2 * ((codes >> k) & 1) - 1 for k in range(18)]
brute = np.zeros(2**18, dtype=np.int64)
for a, b in zip(first, second):
    brute -= SCALE * all_spins[a] * all_spins[b]
for k in range(18):
    brute -= h[k] * all_spins[k]
cut_energy, cut_spins = ground_state(h, first, second, True)
best = int(np.argmin(brute))
assert abs(cut_energy - brute[best] / SCALE) < 1e-9
cut_code = sum(1 << k for k in range(18) if cut_spins[k] == 1)
assert brute[cut_code] == brute[best]
print(f"Ground energy, 18 spins: cut {cut_energy:.4f} J, "
      f"enumeration {brute[best]/SCALE:.4f} J")

# ---------- growth of energies near the critical disorder ----------
sigma_c, samples = 2.27, 150
sizes = np.array([4, 6, 9])
print(f"RFIM: sigma = {sigma_c} J, {samples} samples per size")
mean_stiff, rms_delta, mean_peak = [], [], []
for size in sizes:
    stiff, delta, differ, peaks = sample_block(int(size), sigma_c, samples, True)
    assert stiff.min() > -1e-9
    rms = np.sqrt(np.mean(delta**2))
    p = differ.mean()
    lower = 2 * sigma_c * size**1.5 * p
    upper = 2 * sigma_c * size**1.5 * np.sqrt(p)
    noise = 3 / np.sqrt(2 * samples)     # three standard errors of an rms
    assert lower * (1 - noise) < rms < upper * (1 + noise)
    mean_stiff.append(stiff.mean())
    rms_delta.append(rms)
    mean_peak.append(peaks.mean())
    relative_spread = peaks.std() / peaks.mean()
    print(f"L={size}: stiffness {stiff.mean():.2f} +- "
          f"{stiff.std()/np.sqrt(samples):.2f} J, path peak {peaks.mean():.2f} J")
    print(f"L={size}: p {p:.3f}, rms Delta {rms:.2f} J, "
          f"bounds {lower:.2f} to {upper:.2f} J")


def log_slope(x, y):
    return np.polyfit(np.log(x), np.log(y), 1)[0]


slope_stiff = log_slope(sizes, mean_stiff)
slope_delta = log_slope(sizes, rms_delta)
slope_peak = log_slope(sizes, mean_peak)
assert 0.8 < slope_stiff < 2.0       # between scale-free (0) and a stiff wall (2); sizes too small to rule out the stiff side
assert 1.0 < slope_delta < 1.8
assert 1.0 < slope_peak < 2.3        # small sizes: an effective exponent only
print(f"Effective exponent of stiffness: {slope_stiff:.2f}")
print(f"Effective exponent of rms Delta: {slope_delta:.2f}")
print(f"Effective exponent of path peak: {slope_peak:.2f}")

for sigma, direction in ((1.0, 1), (4.0, -1)):
    small = sample_block(4, sigma, 30)[0].mean() / 4**1.5
    large = sample_block(8, sigma, 30)[0].mean() / 8**1.5
    assert direction * (large - small) > 0
    print(f"sigma={sigma} J: stiffness/L^1.5 = {small:.3f} J (L=4), "
          f"{large:.3f} J (L=8)")

# ---------- thermal critical point: wall free energy stays of order kT ----------
coupling = np.log(1 + np.sqrt(2)) / 2
wall_costs = []
for size in (4, 6, 8):
    rows = 2 * ((np.arange(2**size)[:, None] >> np.arange(size)) & 1) - 1
    inside = np.exp(coupling / 2 * np.sum(rows * np.roll(rows, 1, axis=1), axis=1))
    transfer = inside[:, None] * np.exp(coupling * (rows @ rows.T)) * inside
    power = np.linalg.matrix_power(transfer, size)
    wall_costs.append(np.log(np.trace(power) / np.trace(power[::-1])))
assert np.ptp(wall_costs) < 0.05 * np.mean(wall_costs)
print("Pure 2D Ising at Tc, wall free energy, L=4,6,8: "
      + ", ".join(f"{v:.4f}" for v in wall_costs) + " kT")


# ---------- relaxation rates from the full master equation ----------
def slowest_rate(energies, n, temperature):
    """Gap of the symmetrized heat-bath generator, one attempt per spin
    per unit time."""
    states = np.arange(2**n)
    matrix = np.zeros((2**n, 2**n))
    for k in range(n):
        flipped = states ^ (1 << k)
        step = (energies[flipped] - energies) / temperature
        matrix[states, flipped] = -0.5 / np.cosh(step / 2)
        matrix[states, states] += expit(-step)
    return np.linalg.eigvalsh(matrix)[1]


def largest_barrier(energies, n):
    """Flood the landscape; when two valleys meet, the shallower one ends."""
    parent = -np.ones(2**n, dtype=int)

    def root(v):
        while parent[v] != v:
            v = parent[v]
        return v

    barrier = 0.0
    for v in np.argsort(energies):
        parent[v] = v
        for k in range(n):
            u = v ^ (1 << k)
            if parent[u] < 0:
                continue
            a, b = root(u), root(v)
            if a != b:
                if energies[a] > energies[b]:
                    a, b = b, a
                barrier = max(barrier, energies[v] - energies[b])
                parent[b] = a
    return barrier


spins8 = 2 * ((np.arange(256)[:, None] >> np.arange(8)) & 1) - 1
cube = -(spins8 @ (0.5 * rng.standard_normal(8)))
for a in range(8):
    for axis in (1, 2, 4):
        if a < a ^ axis:
            cube = cube - spins8[:, a] * spins8[:, a ^ axis]
barrier = largest_barrier(cube, 8)
t_hot, t_cold = barrier / 20, barrier / 24
log_hot = -np.log(slowest_rate(cube, 8, t_hot))
log_cold = -np.log(slowest_rate(cube, 8, t_cold))
activation = (log_cold - log_hot) / (1 / t_cold - 1 / t_hot)
assert abs(activation - barrier) < 2 * t_hot   # thermal spread over saddles
print(f"Cube of 8 spins: landscape barrier {barrier:.3f} J, "
      f"activation energy {activation:.3f} J")

ring = -np.sum(spins8 * np.roll(spins8, 1, axis=1), axis=1).astype(float)
chain_xi, chain_tau = [], []
for k_ring in (1.0, 1.5):
    low, high = np.linalg.eigvalsh(np.exp(k_ring * np.array([[1, -1], [-1, 1]])))
    chain_xi.append(1 / np.log(high / low))
    chain_tau.append(1 / slowest_rate(ring, 8, 1 / k_ring))
    assert abs(chain_tau[-1] * (1 - np.tanh(2 * k_ring)) - 1) < 1e-6
    print(f"Glauber chain J/kT={k_ring}: xi {chain_xi[-1]:.3f} sites, "
          f"tau {chain_tau[-1]:.2f} attempts")
z_chain = log_slope(chain_xi, chain_tau)
assert abs(z_chain - 2) < 0.05
print(f"Glauber chain: z = {z_chain:.3f}")


# ---------- adding the cost of successive scales ----------
def summed_barrier(theta, doublings):
    total = 0.0
    for k in range(doublings + 1):
        total += 2.0**(theta * k)
    return total


growth = np.log2(summed_barrier(1.5, 12) / summed_barrier(1.5, 11))
last_share = 2.0**(1.5 * 12) / summed_barrier(1.5, 12)
assert abs(growth - 1.5) < 1e-3
assert abs(last_share - (1 - 2**-1.5)) < 1e-3
lengths = 2.0**np.arange(1, 13)
flat = np.array([summed_barrier(0.0, k) for k in range(1, 13)])
line = np.polyfit(np.log(lengths), flat, 1)
assert np.max(abs(np.polyval(line, np.log(lengths)) - flat)) < 1e-9
print(f"Sum over scales, theta=1.5: exponent {growth:.4f}, "
      f"share of last scale {last_share:.3f}")
print(f"Sum over scales, theta=0, cost kT each: power of L = {line[0]:.3f}")

# ---------- worked example: relaxor, rough lead magnesium niobate regime ----------
kB, eV = const.k, const.e
temperature, xi0, b0, tau0, psi, z = 250.0, 1.5, 0.05, 1e-12, 1.5, 2.0


def barrier_ev(xi, exponent=psi):
    return b0 * (xi / xi0)**exponent


def tau_activated(xi, kelvin=temperature, exponent=psi):
    return tau0 * np.exp(barrier_ev(xi, exponent) * eV / (kB * kelvin))


print(f"Example: T={temperature:.0f} K, kT={kB*temperature/eV*1e3:.2f} meV, "
      f"xi0={xi0} nm, B0={b0} eV")
print(f"Example: tau0={tau0:.0e} s, psi={psi}, comparison z={z:.0f}")
for xi in (1.5, 3.0, 6.0, 8.0):
    tau = tau_activated(xi)
    power_tau = tau_activated(xi0) * (xi / xi0)**z
    z_eff = psi * barrier_ev(xi) * eV / (kB * temperature)
    numeric = np.log(tau_activated(xi * 1.001) / tau_activated(xi / 1.001)) \
        / (2 * np.log(1.001))
    assert abs(numeric / z_eff - 1) < 1e-4
    print(f"xi={xi} nm: B {barrier_ev(xi):.3f} eV, ln(tau/tau0) "
          f"{np.log(tau/tau0):.2f}, z_eff {z_eff:.2f}")
    print(f"xi={xi} nm: tau activated {tau:.2e} s, power law {power_tau:.2e} s")

# sizes of neglected effects at xi = 6 nm
xi, polarization, permittivity = 6.0, 0.05, 100.0      # nm, C/m2, relative; P and permittivity are assumed, and the low-frequency permittivity of lead magnesium niobate is far above 100, which makes the dipolar energy much smaller
volume = np.pi / 6 * (xi * 1e-9)**3
moment = polarization * volume
dipolar = 2 * moment**2 / (4 * np.pi * const.epsilon_0 * permittivity
                           * (xi * 1e-9)**3) / eV
field_limit = barrier_ev(xi) * eV / (2 * moment)
decades = relative_spread * barrier_ev(xi) * eV / (kB * temperature * np.log(10))
t_tunnel = const.hbar / tau0 / (2 * np.pi * kB)
print(f"Polar region: P={polarization*100:.0f} uC/cm2, "
      f"relative permittivity {permittivity:.0f}")
print(f"Dipolar energy of touching regions, 6 nm: {dipolar:.3f} eV")
print(f"Field whose work 2PVE equals B, 6 nm: {field_limit/1e8:.3f} MV/cm")
print(f"Relative spread of path peaks, L=9: {relative_spread:.2f}; "
      f"spread of tau {decades:.1f} decades")
print(f"tau at 6 nm with psi=1.4: {tau_activated(xi, exponent=1.4):.2e} s")
print(f"tau at 6 nm and 300 K: {tau_activated(xi, kelvin=300.0):.2e} s")
print(f"Tunnelling crossover for attempt rate 1/tau0: {t_tunnel:.2f} K")
print("PASS")
```

Running it gives:

```
Ground energy, 18 spins: cut -52.1106 J, enumeration -52.1106 J
RFIM: sigma = 2.27 J, 150 samples per size
L=4: stiffness 10.28 +- 0.55 J, path peak 26.33 J
L=4: p 0.862, rms Delta 32.34 J, bounds 31.29 to 33.71 J
L=6: stiffness 22.53 +- 1.01 J, path peak 63.87 J
L=6: p 0.911, rms Delta 61.71 J, bounds 60.78 to 63.68 J
L=9: stiffness 45.30 +- 1.83 J, path peak 160.04 J
L=9: p 0.941, rms Delta 118.08 J, bounds 115.32 to 118.90 J
Effective exponent of stiffness: 1.83
Effective exponent of rms Delta: 1.60
Effective exponent of path peak: 2.23
sigma=1.0 J: stiffness/L^1.5 = 2.882 J (L=4), 4.431 J (L=8)
sigma=4.0 J: stiffness/L^1.5 = 0.114 J (L=4), 0.012 J (L=8)
Pure 2D Ising at Tc, wall free energy, L=4,6,8: 0.9658, 0.9779, 0.9818 kT
Cube of 8 spins: landscape barrier 7.992 J, activation energy 8.285 J
Glauber chain J/kT=1.0: xi 3.672 sites, tau 27.80 attempts
Glauber chain J/kT=1.5: xi 10.034 sites, tau 202.21 attempts
Glauber chain: z = 1.974
Sum over scales, theta=1.5: exponent 1.5000, share of last scale 0.646
Sum over scales, theta=0, cost kT each: power of L = 1.443
Example: T=250 K, kT=21.54 meV, xi0=1.5 nm, B0=0.05 eV
Example: tau0=1e-12 s, psi=1.5, comparison z=2
xi=1.5 nm: B 0.050 eV, ln(tau/tau0) 2.32, z_eff 3.48
xi=1.5 nm: tau activated 1.02e-11 s, power law 1.02e-11 s
xi=3.0 nm: B 0.141 eV, ln(tau/tau0) 6.56, z_eff 9.85
xi=3.0 nm: tau activated 7.09e-10 s, power law 4.07e-11 s
xi=6.0 nm: B 0.400 eV, ln(tau/tau0) 18.57, z_eff 27.85
xi=6.0 nm: tau activated 1.16e-04 s, power law 1.63e-10 s
xi=8.0 nm: B 0.616 eV, ln(tau/tau0) 28.59, z_eff 42.88
xi=8.0 nm: tau activated 2.60e+00 s, power law 2.90e-10 s
Polar region: P=5 uC/cm2, relative permittivity 100
Dipolar energy of touching regions, 6 nm: 0.166 eV
Field whose work 2PVE equals B, 6 nm: 0.057 MV/cm
Relative spread of path peaks, L=9: 0.31; spread of tau 2.5 decades
tau at 6 nm with psi=1.4: 1.05e-05 s
tau at 6 nm and 300 K: 5.24e-06 s
Tunnelling crossover for attempt rate 1/tau0: 1.22 K
PASS
```
